# Isotropic elastic constants and P–SV scattering at a welded interface: a program that tests the result

```python
"""
P-SV scattering at a welded plane between two isotropic elastic half-spaces.
Result under test: the four outgoing amplitudes follow from continuity of
(ux, uz, tx, tz), and the outgoing normal energy fluxes sum to the incident one.
Fields vary as exp[i w (p x + s q z - t)]; p, q are slownesses, s = +1 or -1,
and the traction on a z plane is i w (tx, tz). Medium = (rho, cL, cT).
Units: g/cm3, km/s = nm/ps, GPa, rad/ps; the heat conductance is in SI units.
Also tested: G = pi^2 kB^4 T^3/(15 hbar^3) * integral of p M(p) dp, where M is
the transmitted fraction summed over all incident modes.
"""
import numpy as np
from scipy.constants import k as KB, hbar as HBAR
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

GE = (5.32, 5.3, 3.3)
SI = (2.33, 9.0, 5.4)
TEMPERATURE = 1.0


def normal_slowness(c, p, branch=1):
    q = np.sqrt(complex(1 / c**2 - p**2))
    return q if q.imag == 0 else branch * q


def column(medium, p, kind, s, branch=1):
    rho, cl, ct = medium
    g = rho * (1 - 2 * ct**2 * p**2)
    if kind == "P":
        q = s * normal_slowness(cl, p, branch)
        return cl * np.array([p, q, 2 * rho * ct**2 * p * q, g])
    q = s * normal_slowness(ct, p, branch)
    return ct * np.array([q, -p, g, -2 * rho * ct**2 * p * q])


def flux_weight(medium, p, kind):
    c = medium[1] if kind == "P" else medium[2]
    return medium[0] * c**2 * normal_slowness(c, p).real


def scatter(m1, m2, p, incident, branch=1, sliding=False):
    """Amplitudes, flux fractions in order RP, RS, TP, TS, and the matrix."""
    refl = np.array([column(m1, p, k, -1, branch) for k in "PS"]).T
    tran = np.array([column(m2, p, k, 1, branch) for k in "PS"]).T
    inc = column(m1, p, incident, 1)
    matrix = np.hstack([refl, -tran])
    rhs = -inc
    if sliding:
        zero = np.zeros(2)
        matrix = np.array([matrix[1], matrix[3],
                           np.r_[refl[2], zero], np.r_[zero, tran[2]]])
        rhs = np.array([-inc[1], -inc[3], -inc[2], 0])
    amp = np.linalg.solve(matrix, rhs)
    weights = np.array([flux_weight(m, p, k) for m in (m1, m2) for k in "PS"])
    fractions = weights * abs(amp)**2 / flux_weight(m1, p, incident)
    return amp, fractions, matrix


def finite_difference_errors(medium, p, kind, s, h):
    """Hooke and momentum errors of one plane wave at w = 1, step h in km."""
    rho, cl, ct = medium
    mu = rho * ct**2
    lam = rho * cl**2 - 2 * mu
    col = column(medium, p, kind, s)
    q = s * normal_slowness(cl if kind == "P" else ct, p)

    def u(x, z):
        return col[:2] * np.exp(1j * (p * x + q * z))

    def stress(x, z):
        dx = (u(x + h, z) - u(x - h, z)) / (2 * h)
        dz = (u(x, z + h) - u(x, z - h)) / (2 * h)
        return np.array([(lam + 2 * mu) * dx[0] + lam * dz[1],
                         mu * (dz[0] + dx[1]),
                         lam * dx[0] + (lam + 2 * mu) * dz[1]])

    hooke = abs(stress(0, 0)[1:] / 1j - col[2:]).max() / (rho * cl)
    sx = (stress(h, 0) - stress(-h, 0)) / (2 * h)
    sz = (stress(0, h) - stress(0, -h)) / (2 * h)
    force = np.array([sx[0] + sz[1], sx[1] + sz[2]])
    return hooke, abs(force + rho * col[:2]).max() / rho


def elastic_matrix(rho, c11, c13, c33, c55, p):
    """First-order equations: d(ux,uz,tx,tz)/dz = i w A (ux,uz,tx,tz)."""
    return np.array([[0, -p, 1 / c55, 0],
                     [-c13 * p / c33, 0, 0, 1 / c33],
                     [rho - p**2 * (c11 - c13**2 / c33), 0, 0, -p * c13 / c33],
                     [0, rho, -p, 0]])


def isotropic_constants(medium):
    rho, cl, ct = medium
    a, b = rho * cl**2, rho * ct**2
    return np.array([rho, a, a - 2 * b, a, b])


def numerical_modes(a):
    q, v = np.linalg.eig(a)
    flux = np.real(np.sum(v[2:] * v[:2].conj(), axis=0))
    prop = abs(q.imag) < 1e-10
    forward = np.where(prop, flux > 0, q.imag > 0)
    assert forward.sum() == 2
    v = v / np.where(prop, np.sqrt(abs(flux)), 1.0)
    order = np.argsort((q**2).real)
    fw = [i for i in order if forward[i]]
    bw = [i for i in order if not forward[i]]
    return v[:, fw], prop[fw], v[:, bw], prop[bw]


def eigen_fractions(const1, const2, p, layer=None):
    """Flux fractions from numerical eigenvectors; columns = incident modes."""
    f1, pf1, b1, pb1 = numerical_modes(elastic_matrix(*const1, p))
    f2, pf2, _, _ = numerical_modes(elastic_matrix(*const2, p))
    if layer is not None:
        f1, b1 = layer @ f1, layer @ b1
    s = np.linalg.solve(np.hstack([b1, -f2]), -f1)
    return abs(s)**2 * np.outer(np.r_[pb1, pf2], pf1)


def graded_layer(const1, const2, p, width, omega, slices=16):
    total = np.eye(4)
    for i in range(slices):
        x = (i + 0.5) / slices
        a = elastic_matrix(*((1 - x) * const1 + x * const2), p)
        total = expm(1j * omega * width / slices * a) @ total
    return total


def sh_transmission(m1, m2, p):
    z1, z2 = [m[0] * m[2]**2 * normal_slowness(m[2], p).real for m in (m1, m2)]
    return 4 * z1 * z2 / (z1 + z2)**2 if z1 > 0 and z2 > 0 else 0.0


def psv_transmission(m1, m2, p):
    return sum(scatter(m1, m2, p, k)[1][2:].sum() for k, c in
               zip("PS", m1[1:]) if p * c < 1)


def slowness_integral(func, n=50):
    """Integral of p*func(p) up to the last propagating slowness of silicon."""
    x, w = np.polynomial.legendre.leggauss(n)
    t, w = (x + 1) / 2, w / 2
    total = 0.0
    for a, b in ((0, 1 / SI[1]), (1 / SI[1], 1 / SI[2])):
        p = a + (b - a) * (1 - np.cos(np.pi * t)) / 2
        jac = (b - a) * np.pi / 2 * np.sin(np.pi * t)
        total += sum(wi * ji * pi * func(pi) for wi, ji, pi in zip(w, jac, p))
    return total


# Plane-wave columns against Hooke's law and the equation of motion.
# Central differences are second order: a step 5 times finer cuts errors by 25.
COARSE_STEP, FINE_STEP = 0.01, 0.002
difference_error = {}
for step in (COARSE_STEP, FINE_STEP):
    difference_error[step] = max(
        max(finite_difference_errors(med, p_test, kind, s, step))
        for med in (GE, SI) for p_test in (0.06, 0.15, 0.25)
        for kind in "PS" for s in (1, -1))
assert difference_error[FINE_STEP] < 2e-5
assert 20 < difference_error[COARSE_STEP] / difference_error[FINE_STEP] < 30

# Flux fractions against numerical eigenvectors, for random pairs of media
rng = np.random.default_rng(4)
eigen_error = 0.0
for _ in range(200):
    pair = []
    for _ in range(2):
        ct = rng.uniform(1.5, 5)
        pair.append((rng.uniform(1, 8), ct * rng.uniform(1.5, 2.2), ct))
    p_test = rng.uniform(0.02, 0.98) / pair[0][2]
    reference = eigen_fractions(*map(isotropic_constants, pair), p_test)
    for j, kind in enumerate("PS"):
        if p_test * pair[0][1 + j] < 1:
            diff = scatter(*pair, p_test, kind)[1] - reference[:, j]
            eigen_error = max(eigen_error, abs(diff).max())
assert eigen_error < 1e-8

# Flux sum and conditioning over angle, from both sides
sum_error, worst_condition = 0.0, 0.0
for m1, m2 in ((GE, SI), (SI, GE)):
    for kind, c in zip("PS", m1[1:]):
        for angle in np.arange(0.25, 90, 0.5):
            _, frac, mat = scatter(m1, m2, np.sin(np.radians(angle)) / c, kind)
            sum_error = max(sum_error, abs(frac.sum() - 1))
            scaled = mat / np.array([1, 1, GE[0] * GE[2], GE[0] * GE[2]])[:, None]
            worst_condition = max(worst_condition, np.linalg.cond(scaled))
assert sum_error < 1e-10 and worst_condition < 1e4

# Total-field flux at several depths against the sum of single-wave fluxes
cases = [("P", 30.0), ("S", 30.0), ("S", 50.0)]
results = []
for kind, angle in cases:
    c_inc = GE[1] if kind == "P" else GE[2]
    p = np.sin(np.radians(angle)) / c_inc
    amp, frac, _ = scatter(GE, SI, p, kind)
    results.append((p, amp, frac))
    w_inc = flux_weight(GE, p, kind)
    for depth in (0.0, 1.3, 4.1):
        left = column(GE, p, kind, 1) * np.exp(
            -1j * normal_slowness(c_inc, p) * depth)
        right = np.zeros(4, complex)
        for j, k in enumerate("PS"):
            left = left + amp[j] * column(GE, p, k, -1) * np.exp(
                1j * normal_slowness(GE[1 + j], p) * depth)
            right = right + amp[2 + j] * column(SI, p, k, 1) * np.exp(
                1j * normal_slowness(SI[1 + j], p) * depth)
        for field, expected in ((left, 1 - frac[:2].sum()), (right, frac[2:].sum())):
            flux = np.real(np.sum(field[2:] * field[:2].conj()))
            assert abs(flux / w_inc - expected) < 1e-10

# Limits and reciprocity
for j, kind in enumerate("PS"):
    z1, z2 = GE[0] * GE[1 + j], SI[0] * SI[1 + j]
    normal = scatter(GE, SI, 0.0, kind)[1]
    assert abs(normal[j] - ((z1 - z2) / (z1 + z2))**2) < 1e-12
    same = scatter(GE, GE, 0.1, kind)[1]
    assert abs(same[2 + j] - 1) < 1e-12
for p_test in (0.05, 0.10):
    forward = np.array([scatter(GE, SI, p_test, k)[1][2:] for k in "PS"])
    reverse = np.array([scatter(SI, GE, p_test, k)[1][2:] for k in "PS"])
    assert np.allclose(forward, reverse.T, atol=1e-11)

# Cases that the flux sum cannot distinguish
p_slip = results[1][0]
slip = scatter(GE, SI, p_slip, "S", sliding=True)[1]
assert abs(slip.sum() - 1) < 1e-10
assert abs(slip[2:].sum() - results[1][2][2:].sum()) > 0.02
for (kind, _), (p, amp, frac) in zip(cases[1:], results[1:]):
    wrong_amp, wrong_frac, _ = scatter(GE, SI, p, kind, branch=-1)
    assert np.allclose(wrong_frac, frac, atol=1e-11)
    assert np.allclose(wrong_amp, amp.conj(), atol=1e-11)
    assert abs(wrong_amp - amp).max() > 0.01

# Horizontal shear against its two continuity equations
for p_test in (0.03, 0.12, 0.17):
    z1, z2 = [m[0] * m[2]**2 * normal_slowness(m[2], p_test).real for m in (GE, SI)]
    r, t = np.linalg.solve([[1, -1], [-z1, -z2]], [-1, -z1])
    assert abs(t**2 * z2 / z1 - sh_transmission(GE, SI, p_test)) < 1e-12

# Conductance: slowness formula from both sides
psv_integral = slowness_integral(lambda p: psv_transmission(GE, SI, p))
psv_reverse = slowness_integral(lambda p: psv_transmission(SI, GE, p))
psv_finer = slowness_integral(lambda p: psv_transmission(GE, SI, p), 100)
sh_integral = slowness_integral(lambda p: sh_transmission(GE, SI, p))
assert abs(psv_integral / psv_reverse - 1) < 1e-9
assert abs(psv_integral / psv_finer - 1) < 1e-4
prefactor = np.pi**2 * KB**4 * TEMPERATURE**3 / (15 * HBAR**3)
conductance = prefactor * (psv_integral + sh_integral) * 1e-6

# The same conductance from density of states, angle and frequency
theta = (np.arange(3000) + 0.5) * np.pi / 6000
omega_t = KB * TEMPERATURE / HBAR


def heat_integrand(omega):
    x = omega / omega_t
    return HBAR * omega**3 * x / (4 * np.sinh(x / 2)**2 * TEMPERATURE)


thermal = quad(lambda x: heat_integrand(x * omega_t) * omega_t, 1e-8, 60,
               epsabs=0, epsrel=1e-9, limit=200)[0]
kinetic = 0.0
for kind, c in (("P", GE[1]), ("S", GE[2]), ("H", GE[2])):
    tau = np.array([sh_transmission(GE, SI, np.sin(a) / c) if kind == "H" else
                    scatter(GE, SI, np.sin(a) / c, kind)[1][2:].sum()
                    for a in theta])
    angular = np.sum(tau * np.sin(theta) * np.cos(theta)) * (theta[1] - theta[0])
    speed = 1e3 * c
    kinetic += thermal / (2 * np.pi**2 * speed**3) * speed * angular / 2
assert abs(kinetic / conductance - 1) < 1e-3

# Neglected effects: cubic anisotropy (rough elastic constants in GPa)
CUBIC = {"Ge": (GE[0], 129.0, 48.0, 67.0), "Si": (SI[0], 166.0, 64.0, 80.0)}


def azimuth_constants(name, azimuth):
    rho, c11, c12, c44 = CUBIC[name]
    in_plane = c11 if azimuth == 100 else (c11 + c12 + 2 * c44) / 2
    return np.array([rho, in_plane, c12, c11, c44])


def grid_integral(const1, const2, n=1500, p_max=0.25):
    grid = (np.arange(n) + 0.5) * p_max / n
    return sum(p * eigen_fractions(const1, const2, p)[2:].sum()
               for p in grid) * p_max / n


iso_ge, iso_si = isotropic_constants(GE), isotropic_constants(SI)
iso_grid = grid_integral(iso_ge, iso_si)
assert abs(iso_grid / psv_integral - 1) < 3e-3
cubic_change = {az: grid_integral(azimuth_constants("Ge", az),
                                  azimuth_constants("Si", az)) / iso_grid - 1
                for az in (100, 110)}
voigt = {}
for name, (rho, c11, c12, c44) in CUBIC.items():
    shear = (c11 - c12 + 3 * c44) / 5
    longitudinal = c11 - 0.4 * (c11 - c12 - 2 * c44)
    voigt[name] = (np.sqrt(longitudinal / rho), np.sqrt(shear / rho))

# Neglected effects: graded interface, dispersion, misfit array
x_peak = minimize_scalar(lambda x: -x**4 / np.sinh(x / 2)**2,
                         bounds=(1, 8), method="bounded").x
omega_peak = x_peak * omega_t * 1e-12
wavelength = 2 * np.pi * GE[2] / omega_peak


def graded_transmission(p, width):
    layer = graded_layer(iso_ge, iso_si, p, width, omega_peak)
    frac = eigen_fractions(iso_ge, iso_si, p, layer)
    sums = frac.sum(axis=0)
    assert np.all((abs(sums - 1) < 1e-8) | (sums == 0))
    return frac[2:].sum()


graded_change = slowness_integral(
    lambda p: graded_transmission(p, 1.0), 30) / psv_integral - 1
sharp_change = slowness_integral(
    lambda p: graded_transmission(p, 1e-3), 30) / psv_integral - 1
assert abs(sharp_change) < 1e-3
A_GE, A_SI = 0.566, 0.543
dispersion = 1 - np.sqrt(1 - (omega_peak * A_GE / 2 / (2 * GE[2]))**2)
misfit = (A_GE - A_SI) / A_SI
spacing = (A_GE + A_SI) / 2 / np.sqrt(2) / misfit
cutoff = GE[2] / (2 * spacing)
x_cut = 2 * np.pi * cutoff * 1e12 / omega_t
tail = quad(lambda x: x**4 / (4 * np.sinh(x / 2)**2), x_cut, 80)[0]
full = quad(lambda x: x**4 / (4 * np.sinh(x / 2)**2), 1e-8, 80)[0]
plane = prefactor * 0.5 * (1 / GE[1]**2 + 2 / GE[2]**2) * 1e-6

for name, med in (("Ge", GE), ("Si", SI)):
    print(f"{name} model: density {med[0]:.2f} g/cm3, cL {med[1]:.1f}, cT {med[2]:.1f} km/s")
    print(f"{name} rough cubic C11, C12, C44: {CUBIC[name][1:]} GPa")
    print(f"{name} Voigt-average cL, cT: {voigt[name][0]:.2f}, {voigt[name][1]:.2f} km/s")
for label, ci, co in (("P Ge -> P Si", GE[1], SI[1]), ("P Ge -> SV Si", GE[1], SI[2]),
                      ("SV Ge -> P Si", GE[2], SI[1]), ("SV Ge -> SV Si", GE[2], SI[2]),
                      ("SV Ge -> P Ge", GE[2], GE[1])):
    print(f"critical angle {label}: {np.degrees(np.arcsin(ci / co)):.2f} deg")
for (kind, angle), (p, amp, frac) in zip(cases, results):
    name = "P" if kind == "P" else "SV"
    print(f"incident {name} in Ge at {angle:.0f} deg: p = {p:.5f} s/km")
    print("  amplitudes RP,RS,TP,TS: " + ", ".join(f"{a:.4f}" for a in amp))
    print("  flux fractions RP,RS,TP,TS: " + ", ".join(f"{f:.5f}" for f in frac))
    print(f"  flux sum {frac.sum():.10f}; sum of |amplitude|^2 {np.sum(abs(amp)**2):.4f}")
p0 = results[0][0]
print("outgoing angles, first case, RP,RS,TP,TS: " + ", ".join(
    f"{np.degrees(np.arcsin(p0 * c)):.2f}" for c in GE[1:] + SI[1:]) + " deg")
print(f"reflected SV phase at 50 deg: {np.degrees(np.angle(results[2][1][1])):.2f} deg")
print(f"SV 30 deg transmitted: welded {results[1][2][2:].sum():.5f}, sliding {slip[2:].sum():.5f}")
for step, error in difference_error.items():
    print(f"largest finite-difference error, step {step:.3f} km: {error:.1e}")
print(f"largest flux-sum error in angle scan: {sum_error:.1e}")
print(f"largest difference from eigenvector method: {eigen_error:.1e}")
print(f"largest condition number, scaled matrix: {worst_condition:.1f}")
print(f"integral p M dp: P-SV {psv_integral:.6f}, SH {sh_integral:.6f} s2/km2")
print(f"temperature: {TEMPERATURE:.1f} K")
print(f"conductance G: {conductance:.1f} W/(m2 K)")
print(f"G from density of states and angles: {kinetic:.1f} W/(m2 K)")
print(f"G of an imaginary plane in Ge: {plane:.1f} W/(m2 K)")
print(f"peak of heat spectrum: x = {x_peak:.3f}, frequency {omega_peak / (2 * np.pi):.4f} THz")
print(f"Ge shear wavelength at the peak: {wavelength:.1f} nm")
for az, change in cubic_change.items():
    print(f"cubic constants in place of the rounded isotropic speeds, azimuth [{az}]: P-SV integral changes {100 * change:+.1f} %")
print(f"1 nm graded interface at the peak: P-SV integral changes {100 * graded_change:+.2f} %")
print(f"chain estimate of group-velocity loss in Ge: {100 * dispersion:.3f} %")
print(f"rough lattice constants Ge, Si: {A_GE:.3f}, {A_SI:.3f} nm; misfit {100 * misfit:.1f} %")
print(f"spacing of a fully relaxed edge-dislocation array: {spacing:.1f} nm; Ge-to-Ge diffraction in the isotropic model opens at {cutoff:.3f} THz")
print(f"share of heat spectrum above that frequency: {100 * tail / full:.1f} %")
print("verified")
```

It prints:

```
Ge model: density 5.32 g/cm3, cL 5.3, cT 3.3 km/s
Ge rough cubic C11, C12, C44: (129.0, 48.0, 67.0) GPa
Ge Voigt-average cL, cT: 5.31, 3.26 km/s
Si model: density 2.33 g/cm3, cL 9.0, cT 5.4 km/s
Si rough cubic C11, C12, C44: (166.0, 64.0, 80.0) GPa
Si Voigt-average cL, cT: 9.01, 5.42 km/s
critical angle P Ge -> P Si: 36.08 deg
critical angle P Ge -> SV Si: 78.96 deg
critical angle SV Ge -> P Si: 21.51 deg
critical angle SV Ge -> SV Si: 37.67 deg
critical angle SV Ge -> P Ge: 38.51 deg
incident P in Ge at 30 deg: p = 0.09434 s/km
  amplitudes RP,RS,TP,TS: -0.0351+0.0000j, -0.2550+0.0000j, 1.3627+0.0000j, -0.5023+0.0000j
  flux fractions RP,RS,TP,TS: 0.00123, 0.04443, 0.84248, 0.11186
  flux sum 1.0000000000; sum of |amplitude|^2 2.1755
incident SV in Ge at 30 deg: p = 0.15152 s/km
  amplitudes RP,RS,TP,TS: 0.1599-0.3344j, -0.2423+0.2714j, 0.3892-0.5224j, 1.1715+0.3633j
  flux fractions RP,RS,TP,TS: 0.15185, 0.13235, 0.00000, 0.71580
  flux sum 1.0000000000; sum of |amplitude|^2 2.1986
incident SV in Ge at 50 deg: p = 0.23213 s/km
  amplitudes RP,RS,TP,TS: -0.4761-0.4821j, 0.0126-0.9999j, -0.6293-0.6372j, 1.8270-1.8041j
  flux fractions RP,RS,TP,TS: 0.00000, 1.00000, 0.00000, 0.00000
  flux sum 1.0000000000; sum of |amplitude|^2 8.8536
outgoing angles, first case, RP,RS,TP,TS: 30.00, 18.14, 58.11, 30.63 deg
reflected SV phase at 50 deg: -89.28 deg
SV 30 deg transmitted: welded 0.71580, sliding 0.54539
largest finite-difference error, step 0.010 km: 2.8e-05
largest finite-difference error, step 0.002 km: 1.1e-06
largest flux-sum error in angle scan: 1.8e-15
largest difference from eigenvector method: 8.2e-15
largest condition number, scaled matrix: 34.5
integral p M dp: P-SV 0.021067, SH 0.014837 s2/km2
temperature: 1.0 K
conductance G: 731.9 W/(m2 K)
G from density of states and angles: 731.9 W/(m2 K)
G of an imaginary plane in Ge: 2234.8 W/(m2 K)
peak of heat spectrum: x = 3.830, frequency 0.0798 THz
Ge shear wavelength at the peak: 41.4 nm
cubic constants in place of the rounded isotropic speeds, azimuth [100]: P-SV integral changes +1.1 %
cubic constants in place of the rounded isotropic speeds, azimuth [110]: P-SV integral changes -8.2 %
1 nm graded interface at the peak: P-SV integral changes +0.01 %
chain estimate of group-velocity loss in Ge: 0.023 %
rough lattice constants Ge, Si: 0.566, 0.543 nm; misfit 4.2 %
spacing of a fully relaxed edge-dislocation array: 9.3 nm; Ge-to-Ge diffraction in the isotropic model opens at 0.178 THz
share of heat spectrum above that frequency: 6.7 %
verified
```
